# Conditional rotation of a weakly coupled nucleus under CPMG pulses

## What goes wrong at the bare Larmor delay

An electron spin is to control one nearby nucleus through a train of $\pi$ pulses. Suppose the pulse delay is chosen from the nuclear Larmor frequency alone. For the carbon-13 nucleus worked out below, that delay is 4.085 µs, while the nucleus responds at 4.023 µs, and the envelope of its resonance has a half-width of 3.6 ns. The pulses are then about 17 half-widths off, and the intended gate hardly acts. The correct delay contains the hyperfine shift, and the number of pulses follows from the transverse coupling.

## The two nuclear Hamiltonians

The electron levels are $|0\rangle$ with $m_s=0$ and $|1\rangle$ with $m_s=-1$. The nucleus has spin 1/2, gyromagnetic ratio $\gamma_n>0$ and dimensionless spin operators $I_j=\sigma_j/2$. All couplings are angular frequencies.

The field $B$ lies along the electron axis $z$. The electron moment is $-\hbar\gamma_e\mathbf S$ with $\gamma_e>0$, and the nuclear moment is $\hbar\gamma_n\mathbf I$. For point dipoles a distance $r$ apart along the unit vector $\hat r$, the interaction is

$$H_{dd}=\hbar D[3(\mathbf S\cdot\hat r)(\mathbf I\cdot\hat r)-\mathbf S\cdot\mathbf I],\qquad D=\frac{\mu_0\gamma_e\gamma_n\hbar}{4\pi r^3}.$$

The electron splittings are far larger than $D$, so I keep only the terms with $S_z$ (secular approximation). With $\Theta$ the angle between $\hat r$ and $z$, these are $\hbar S_z(A_\parallel I_z+A_\perp I_x)$, where

$$A_\parallel=D(3\cos^2\Theta-1),\qquad A_\perp=3D|\sin\Theta\cos\Theta|,$$

and $x$ is chosen so that $A_\perp\ge0$. The nuclear Zeeman term is $-\hbar\omega_LI_z$, with $\omega_L=\gamma_nB$. For $m_s=-1$ every nuclear term is therefore negative. Turning the nuclear axes by $\pi$ about $y$ reverses $I_z$ and $I_x$ and gives

$$H_0=\hbar\omega_LI_z,\qquad H_1=\hbar[(\omega_L+A_\parallel)I_z+A_\perp I_x].$$

For the pair $m_s=0,+1$ the sign of the parallel shift is reversed. For a spin-1/2 electron the two levels shift by $\pm A_\parallel/2$, and the shift cancels from the sum of the two frequencies at first order.

The pulse unit is $\tau-\pi-2\tau-\pi-\tau$, with instantaneous pulses for now. Each pulse exchanges the electron levels, so the nucleus undergoes

$$V_0=e^{-iH_0\tau/\hbar}e^{-2iH_1\tau/\hbar}e^{-iH_0\tau/\hbar}$$

if the electron starts in $|0\rangle$, and $V_1$, with labels 0 and 1 exchanged, if it starts in $|1\rangle$. For an even number $N$ of pulses the electron returns to its level, and the nucleus undergoes $U_j=V_j^{N/2}$, up to a common phase.

## Simple case: one small transverse kick

Take first $A_\perp=0$. Both units are rotations about $z$ by the same angle $2(2\omega_L+A_\parallel)\tau$, so nothing is conditional.

Now let $g=A_\perp/(\omega_L+A_\parallel)$ be small and keep first order. Write $Z(\theta)=e^{-i\theta\sigma_z/2}$, $\beta=\omega_L\tau$ and, at this order, $\alpha=(\omega_L+A_\parallel)\tau$. In level 1 the precession axis is $(g,0,1)$. The middle factor of $V_0$ is then

$$\cos\alpha-i\sin\alpha(\sigma_z+g\sigma_x).$$

Since $\sigma_xZ(\beta)=Z(-\beta)\sigma_x$, the outer factors leave the kick unchanged: $Z(\beta)\sigma_xZ(\beta)=\sigma_x$. The transverse part of $V_0$ is $-ig\sin\alpha\,\sigma_x$.

In $V_1$ the kick can occur in either outer window. The sum of the two terms is

$$-ig\sin\tfrac\alpha2\,[\sigma_xZ(2\beta+\alpha)+Z(2\beta+\alpha)\sigma_x]
=-2ig\sin\tfrac\alpha2\cos(\beta+\tfrac\alpha2)\,\sigma_x,$$

because moving $\sigma_x$ to the left reverses the second angle and $Z(\theta)+Z(-\theta)=2\cos(\theta/2)$. The product of sine and cosine equals $\frac12[\sin(\alpha+\beta)-\sin\beta]$, so the transverse part is $-ig[\sin(\alpha+\beta)-\sin\beta]\sigma_x$.

Kicks from successive units add if the background rotation brings the nucleus back to itself, that is, if $\alpha+\beta=m\pi$. Then $\sin\beta=-(-1)^m\sin\alpha$, and the coefficient of $-i\sigma_x$ is

- $g\sin\alpha$ in $V_0$ for every $m$;
- $-g\sin\alpha$ in $V_1$ for odd $m$, and $+g\sin\alpha$ for even $m$.

Even $m$ gives the same rotation for both electron levels. Odd $m=2k-1$ gives opposite rotations, which is the wanted gate:

$$\boxed{\tau_k=\frac{(2k-1)\pi}{2\omega_L+A_\parallel}}$$

The denominator is a sum because the nucleus spends half of the time in each electron level.

## General case: the exact unit

For any coupling strength, let

$$\omega_1=\sqrt{(\omega_L+A_\parallel)^2+A_\perp^2},\quad \mathbf m=(m_x,0,m_z)=(\sin\zeta,0,\cos\zeta)=\frac{(A_\perp,0,\omega_L+A_\parallel)}{\omega_1},$$

and redefine $\alpha=\omega_1\tau$. With $\sigma_m=\mathbf m\cdot\boldsymbol\sigma$, the middle factor of $V_0$ is $\cos\alpha-i\sin\alpha\,\sigma_m$. Using $Z(\beta)^2=\cos\beta-i\sin\beta\,\sigma_z$ and $Z\sigma_xZ=\sigma_x$,

$$V_0=(\cos\alpha-i m_z\sin\alpha\,\sigma_z)(\cos\beta-i\sin\beta\,\sigma_z)-i m_x\sin\alpha\,\sigma_x.$$

Multiplying out gives $V_0=C-i\mathbf s_0\cdot\boldsymbol\sigma$, with

$$C=\cos\alpha\cos\beta-m_z\sin\alpha\sin\beta,$$
$$\mathbf s_0=(m_x\sin\alpha,\;0,\;\cos\alpha\sin\beta+m_z\sin\alpha\cos\beta).$$

For $V_1$ split $\sigma_z=m_z\sigma_m+\sigma_p$, where $\mathbf p=\hat z-m_z\mathbf m$ is perpendicular to $\mathbf m$. The matrix $\sigma_p$ anticommutes with $\sigma_m$, so the two outer factors cancel around it. Hence

$$V_1=(\cos\beta-i m_z\sin\beta\,\sigma_m)(\cos\alpha-i\sin\alpha\,\sigma_m)-i\sin\beta\,\sigma_p.$$

Its scalar part is again $C$, and its vector is

$$\mathbf s_1=(\sin\alpha\cos\beta+m_z\cos\alpha\sin\beta)\mathbf m+\sin\beta\,\mathbf p.$$

Both units therefore turn the nucleus by the same angle $\phi$, with $\cos(\phi/2)=C$, and $|\mathbf s_0|^2=|\mathbf s_1|^2=1-C^2$. They differ in the axes $\mathbf n_j=\mathbf s_j/\sqrt{1-C^2}$.

To compare the axes, subtract the vectors. Since $p_x=-m_xm_z$ and $p_z=m_x^2$,

$$(\mathbf s_0-\mathbf s_1)_x=m_x[\sin\alpha(1-\cos\beta)+m_z\sin\beta(1-\cos\alpha)],$$
$$(\mathbf s_0-\mathbf s_1)_z=-m_x^2\sin\beta(1-\cos\alpha).$$

Let $a=1-\cos\alpha$ and $b=1-\cos\beta$. Squaring, and using $m_x^2+m_z^2=1$,

$$|\mathbf s_0-\mathbf s_1|^2=m_x^2[b^2\sin^2\alpha+2m_zab\sin\alpha\sin\beta+a^2\sin^2\beta].$$

Insert $\sin^2\alpha=a(2-a)$ and $\sin^2\beta=b(2-b)$. The bracket becomes $2ab[a+b-ab+m_z\sin\alpha\sin\beta]$. As $a+b-ab=1-\cos\alpha\cos\beta$, this is $2ab(1-C)$. For unit vectors $1-\mathbf n_0\cdot\mathbf n_1=|\mathbf n_0-\mathbf n_1|^2/2$, so

$$1-\mathbf n_0\cdot\mathbf n_1=\frac{m_x^2(1-\cos\alpha)(1-\cos\beta)}{1+C}.$$

**Limit.** For $m_x\to0$ the right side vanishes unless $C\to-1$. In that limit $C=\cos(\alpha+\beta)$, so the denominator vanishes at odd multiples of $\pi$. These are the resonances of the simple case.

## The angle at resonance

Set $\alpha+\beta=(2k-1)\pi$, which I call phase matching. Then $\sin\beta=\sin\alpha$ and $\cos\beta=-\cos\alpha$, so

$$1+C=(1-m_z)\sin^2\alpha,\qquad \mathbf n_0\cdot\mathbf n_1=1-\frac{m_x^2}{1-m_z}=-m_z.$$

Write $\phi=2\pi-2\delta$, so $C=-\cos\delta$. Two half-angle identities give

$$\sin\frac\delta2=\sin\frac\zeta2\,|\sin\alpha|,\qquad \delta\simeq\frac{A_\perp|\sin\alpha|}{\omega_L+A_\parallel}.$$

The first form holds at phase matching for any coupling, the second for small $\zeta$. A full turn changes only the sign of a spinor, so each unit acts as a turn by $2\delta$, or $\delta$ per pulse.

Are the axes antiparallel at this delay? Setting the $x$ part of $\mathbf s_0+\mathbf s_1$ to zero gives $\sin\alpha(1+\cos\beta)=m_z\sin\beta(1-\cos\alpha)$, or

$$m_z\tan\frac\alpha2\tan\frac\beta2=1.$$

The $z$ part then reduces to $\sin\beta(1+\cos\alpha)-m_z\sin\alpha(1-\cos\beta)$, which vanishes under the same condition. This condition differs from phase matching by a term of order $1-m_z$, hence of order $A_\perp^2$.

The boxed delay also replaces $\omega_1$ by $\omega_L+A_\parallel$. The phase error is

$$\epsilon\simeq\frac{A_\perp^2\tau}{2(\omega_L+A_\parallel)},\qquad \frac{\epsilon}{\delta}\simeq\frac{A_\perp\tau}{2|\sin\alpha|}\simeq\frac{(2k-1)\pi A_\perp}{4\omega_L|\sin\alpha|}.$$

Weak coupling thus means that this last ratio is small. A small $A_\perp/\omega_L$ is not enough at large $k$. The gate also disappears where $\sin\alpha=0$. To leading order $|\sin\alpha|=|\cos[(2k-1)\pi A_\parallel/(4\omega_L+2A_\parallel)]|$, whose first zero for positive $A_\parallel$ is at $(k-1)A_\parallel=\omega_L$.

## From one unit to the entangling gate

At resonance the axes are close to $\pm x$. The simple case fixes the sense: the $x$ part of $\mathbf s_0$ has the sign of $\sin\alpha$, which is $s=(-1)^{k-1}$ before the first zero just described. Thus $V_0\simeq-e^{is\delta\sigma_x}$ and $V_1\simeq-e^{-is\delta\sigma_x}$. Raising to the power $N/2$ and dropping the common sign,

$$U\simeq\exp[i s\,\theta\,\sigma_z\otimes I_x],\qquad\theta=N\delta.$$

The first factor acts on the electron, with $\sigma_z=+1$ for $|0\rangle$. The nucleus turns about $x$ by $-s\theta$ or $+s\theta$.

The sequence lasts $T=2N\tau$. For $A_\parallel\ll\omega_L$ and $|\sin\alpha|\simeq1$, division gives $\theta/T\simeq A_\perp/[(2k-1)\pi]$. A higher order is slower.

For a measure that also holds off resonance, form $W=U_0^\dagger U_1=\cos\chi-i\sin\chi\,\mathbf q\cdot\boldsymbol\sigma$, with a unit vector $\mathbf q$ and $0\le\chi\le\pi$. An electron in $(|0\rangle+|1\rangle)/\sqrt2$ and a nucleus in $|\psi\rangle$ end in $(|0\rangle U_0|\psi\rangle+|1\rangle U_1|\psi\rangle)/\sqrt2$. The electron coherence is the overlap

$$v=\langle\psi|W|\psi\rangle=\cos\chi-i\sin\chi\,\mathbf q\cdot\mathbf r,$$

where $\mathbf r$ is the nuclear Bloch vector. The electron density matrix has determinant $(1-|v|^2)/4$. The concurrence, twice the root of this determinant, is

$$\mathcal C=\sqrt{1-|v|^2}=|\sin\chi|\sqrt{1-(\mathbf q\cdot\mathbf r)^2}.$$

Since $U_1=U_0W$, the gate applies $W$ to the nucleus only if the electron is in $|1\rangle$, and then $U_0$ in either case. A nuclear rotation undoes $U_0$. At $\chi=\pi/2$, $W=-i\,\mathbf q\cdot\boldsymbol\sigma$. An electron phase removes $-i$, and a nuclear rotation takes $\mathbf q$ to $x$. What remains is CNOT, so $\chi$ is the entangling angle. On resonance $W=e^{-is\theta\sigma_x}$ and $\chi=\theta$ for $\theta\le\pi$.

For an unpolarised nucleus, average $v$ over $\pm\mathbf r$. The electron signal is

$$M=\cos\chi=\tfrac12\mathrm{Tr}(U_0^\dagger U_1)=1-(1-\mathbf n_0\cdot\mathbf n_1)\sin^2\frac{N\phi}{4}.$$

The last step uses the half-angle $N\phi/4$ of each $U_j$ and $\frac12\mathrm{Tr}(U_0^\dagger U_1)=\cos^2+\mathbf n_0\cdot\mathbf n_1\sin^2$.

**Limit.** A nucleus with $\mathbf r=\pm\mathbf q$ is not entangled at all. An unpolarised nucleus is an equal mixture of these two states. The signal can therefore fall to zero without any entanglement being made: $M$ measures what the gate can do. For a single gate to entangle an electron and a nucleus that start in a product state, the nucleus must be polarised, and not along $\pm\mathbf q$.

## Away from resonance

Let $\alpha+\beta=(2k-1)\pi+\epsilon$, with $\epsilon$ and $\delta$ small. Since $C=\cos(\alpha+\beta)+(1-m_z)\sin\alpha\sin\beta$,

$$C\simeq-1+\frac{\epsilon^2+\delta^2}{2}.$$

The turn per pulse becomes $\sqrt{\delta^2+\epsilon^2}$. In the axis formula the numerator is approximately $m_x^2\sin^2\alpha\simeq\delta^2$, so for even $N$

$$M\simeq1-\frac{2\delta^2}{\delta^2+\epsilon^2}\sin^2\!\left(\frac N2\sqrt{\delta^2+\epsilon^2}\right).$$

At $\epsilon=0$ this returns $M=\cos N\delta$. The envelope, which bounds the signal for all pulse numbers, has half-width $\Delta\tau=\delta/(2\omega_L+A_\parallel)$. The dip at a given $N$ can be wider: for $N\delta=\pi/2$, $1-M$ falls to half its peak at $\epsilon=\sqrt3\,\delta$. A distant nucleus with negligible shift resonates later by about $(2k-1)\pi A_\parallel/(2\omega_L)^2$, which is $(2k-1)\pi A_\parallel/(2A_\perp)$ half-widths when $|\sin\alpha|\simeq1$. Selectivity grows with $k$, while the gate becomes slower.

## A carbon-13 nucleus in diamond

The electron is a nitrogen-vacancy centre at 300 K in a field of 0.04 T. I use $\gamma_n/2\pi=10.71$ MHz/T and a lattice constant of 0.357 nm. The nucleus is at $(12,8,4)$ in quarter lattice constants from the vacancy, with the electron axis along $(1,1,1)$. This gives $r=1.336$ nm and $\Theta=22.21^\circ$. With the electron placed at the vacancy, the frequencies divided by $2\pi$ are

- $\omega_L$: $10.71\times0.04$ MHz $=428.40$ kHz;
- $A_\parallel$: 13.113 kHz, and $A_\perp$: 8.760 kHz.

I take $k=4$, so

$$\tau_4=\frac{7}{2(2\times428.40+13.113)\ \mathrm{kHz}}=4.0234\ \text{µs}.$$

There $|\sin\alpha|=0.986$, and $\delta=8.760\times0.986/441.5=0.01956$ rad. A quarter turn needs $\pi/(2\delta)=80.3$ pulses. The nearest even number is $N=80$, with $\theta=1.565$ rad and $T=160\tau_4=0.644$ ms ($6.44\times10^{-4}$ s).

Multiplying the matrix exponentials of the whole sequence gives $M=0.011$ and $\chi=1.560$ rad, or $89.4^\circ$. The largest concurrence is 0.9999. The phase-matched delay is 4.02299 µs, 0.40 ns below $\tau_4$, or 0.11 of the 3.58 ns half-width. This agrees with the estimate of $\epsilon/\delta$.

With $\tau$ fixed, 40 pulses give $\chi=0.781$ rad, about half as much. At 160 pulses $M=-0.970$ instead of nearly $-1$. The sine in the signal formula is then near one, so $M$ is close to $\mathbf n_0\cdot\mathbf n_1=-0.971$: the small timing error keeps the axes from being antiparallel.

## What a real centre changes

The largest corrections do not come from the secular approximation. Diagonalizing the six-level Hamiltonian, with a zero-field splitting of 2.87 GHz, moves the nuclear frequencies by about 0.01 Hz. A field tilt of $1^\circ$ towards the nucleus moves their sum by 190 Hz, against a resonance half-width of 774 Hz; the shift depends on the direction of the tilt.

**Position of the electron.** Spreading the electron equally over the three carbons beside the vacancy changes the couplings to 11.8 and 7.3 kHz. With $\tau$ and $N$ unchanged, $M$ becomes 0.56 instead of 0.01. The point-dipole delay and pulse number are thus starting values, and the couplings of a given nucleus must be measured.

**Detuned pulses.** Resonant rectangular pulses of 40 ns leave $M=0.011$. With a detuning of 2.2 MHz, roughly the shift caused by the nitrogen nucleus, $M$ is 0.985. The signal of the nucleus has almost vanished, since the electron alone would give $M=0.999$, and at this delay the wanted gate is lost. This does not mean that the two spins are decoupled: $M$ is measured along $x$ and does not see a coupling through the electron $\sigma_x$. The value also depends on detuning and delay: $M$ is again 0.985 at 2.16 MHz but 0.26 at 2.24 MHz, and at 2.2 MHz a dip to $M\approx0.53$ appears at a delay about 60 ns shorter.

The reason follows from the pulse error. Let $\Delta$ be the detuning, $t_p$ the pulse length and $\eta=\Delta t_p/\pi=0.176$. To first order each pulse is $-i(\sigma_x+\eta\sigma_z)$. With the electron phase $\varphi=\Delta(\tau-t_p/2)$ on either side it becomes

$$-i(\sigma_x+\eta\cos\varphi\,\sigma_z)-\eta\sin\varphi.$$

In the square of this expression the $\sigma_x\sigma_z$ terms cancel, leaving $-(1-2i\eta\sin\varphi\,\sigma_x)$. This is an electron rotation about $x$ by $4\eta\sin\varphi$ per unit. Here $\varphi$ is 8.81 turns, so $\sin\varphi=-0.94$ and the angle is $-0.66$ rad to first order in $\eta$ (the exact propagator gives $-0.62$ rad). The conditional turn per unit is $2\delta=0.039$ rad. The electron $\sigma_z$ in the gate is turned about $x$ much faster than the gate builds up, and it averages out. Within this model one cure is to drive on resonance, with the nitrogen in a known state. Sequences with alternating pulse axes, such as XY8, are designed to suppress pulse errors; I have not calculated their effect here.

**Other nuclei.** At a carbon-13 fraction $p=0.011$, independent occupation of the sites gives a mean coherence factor $\prod_j(1-p+pM_j)$. Over all other sites between 1 and 4 nm it is 0.28 at the same $\tau$ and $N$. The sites inside 1 nm, which hold about eight carbon-13 nuclei on average, lower it further, to about 0.1 if point dipoles are assumed there too. The two-spin gate is therefore not a fair picture of an average centre. At this carbon-13 fraction, delay and pulse number, centres that keep a factor above 0.8 are rare: about 4 in 100 if only the sites between 1 and 4 nm are counted, and about 2 in 1000 if the inner sites are added as point dipoles. A smaller carbon-13 fraction raises the mean factor.

**Time and temperature.** At the mean carbon-13 spacing of 0.80 nm, the nuclear coupling scale of 15 Hz gives a phase of 0.06 rad during the gate. The nearest neighbour is usually closer, however: for half of the nuclei it lies within about 0.44 nm, where the scale is about 90 Hz and the phase about 0.4 rad. This phase overstates the damage. Including such a neighbour and its full dipolar coupling in the sequence changes $M$ by less than 0.01 and the gate fidelity by at most 2%. A neighbour at 0.25 nm costs about 17% of the fidelity, and one at 0.15 nm most of it; about one nucleus in six has a neighbour in these two shells. The coupling between nuclei matters when the chosen nucleus has such a close carbon-13 neighbour. An assumed electron relaxation time of 5 ms makes the gate 13% of that time, so relaxation errors of roughly this order are expected. The thermal nuclear polarisation is $3\times10^{-8}$. The unpolarised signal formula is justified, but the nucleus must be polarised first if a single gate is to entangle it with the electron. The same gate can help here. First turn the polarised electron from $|0\rangle$ into $(|0\rangle+|1\rangle)/\sqrt2$. Two gates, with suitable rotations of each spin in between, then transfer its polarisation to the nucleus.
